# Probability of a fatal gate-oxide defect in a large power device

## The problem

A silicon carbide power transistor has a gate oxide of area \(A = 0.2\ \text{cm}^2\). The oxide contains point defects, each of which makes the transistor fail at its working gate voltage. Their mean density is \(D = 0.1\) per \(\text{cm}^2\) of oxide, and they fall at random, independently of one another.

(a) What is the probability that a device contains at least one fatal defect?

(b) Ten such devices, not electrically tested beforehand, are used in a module that works if all ten are free of fatal defects. What is the probability that the module fails?

(c) What is the probability of at least one fatal defect in a total oxide area of \(10\ \text{cm}^2\)?

(d) What defect density would bring the failure probability of a single device down to 100 parts per million?

## A tempting solution

Multiply the density by the area:

\[
D A = 0.1\ \text{cm}^{-2} \times 0.2\ \text{cm}^2 = 0.02 .
\]

The result has no unit, it is small, and it looks like a probability. The answer to (a) would be 2 percent. Ten devices have ten times the area, so the answer to (b) would be 20 percent. In (c) the product is \(0.1 \times 10 = 1\), so a defect would be certain.

## Where it fails

Part (c) exposes the fault. A density of one defect per \(10\ \text{cm}^2\) is an average. Some pieces of that size contain two or three defects, and to keep the average at one, others must contain none. A defect is therefore not certain. For \(20\ \text{cm}^2\) the same reasoning would give a "probability" of 2, which is impossible.

The product

\[
\mu = D A
\]

is the mean number of defects per device. It may take any positive value. A probability of failure counts devices, whereas \(\mu\) counts defects. A device with two defects enters \(\mu\) twice, but it fails once. The tempting solution would be right if no device could hold more than one defect, and nothing in the problem forbids a second one.

In (a) the fault hardly shows, because double hits are rare when \(\mu = 0.02\). How rare they are has to be calculated.

## The right solution

### Probability of no defect

"At least one" covers one defect, two defects, three and so on. Its complement, "none", is a single case and is easier to calculate.

Divide the oxide into \(n\) small cells of equal area \(A/n\). Suppose for the moment that a cell holds either no defect or one. The mean number in a cell is \(D A/n = \mu/n\), and for a cell that holds zero or one, the mean number equals the probability of being occupied. The cell is therefore empty with probability \(1 - \mu/n\). Since the defects are independent, the probabilities for the cells multiply:

\[
P_0(n) = \left(1 - \frac{\mu}{n}\right)^n .
\]

The restriction to one defect per cell is removed by making the cells ever smaller. To find the limit, take the logarithm and use \(\ln(1-x) = -x - x^2/2 - \dots\) with \(x = \mu/n\):

\[
\ln P_0(n) = n \ln\left(1 - \frac{\mu}{n}\right)
= -\mu - \frac{\mu^2}{2n} - \dots
\]

The second term and those after it vanish as \(n \to \infty\). What remains is

\[
P_0 = e^{-\mu},
\qquad
P = 1 - P_0 = 1 - e^{-DA} .
\]

The shape of the oxide has not entered. A square and a set of narrow stripes with the same total area have the same \(P\), as long as the defects are points.

### Part (a)

With \(\mu = 0.02\),

\[
P = 1 - e^{-0.02} = 1 - 0.980199 = 0.0198 .
\]

The probability is 1.98 percent, or two percent after rounding.

The cell formula shows how the tempting answer is related to this one. With a single cell, \(n = 1\), the device can hold at most one defect, and \(1 - P_0(1) = \mu\), which is 2.000 percent. Ten cells give 1.982 percent and a hundred cells give 1.980 percent. The shortcut is thus the coarsest version of the right calculation.

A direct count gives the same result. When 4000 defects were scattered at random over 200 000 devices, and this was repeated 400 times, the mean fraction of devices hit was 1.9800 percent, with a standard error of 0.00016 percentage points. The formula gives 1.9801 percent. The shortcut value of 2 percent lies more than a hundred standard errors away.

### How good the shortcut is

For \(\mu > 0\) the error of \(P \approx \mu\) can be bounded. Write the probability as an integral:

\[
P = 1 - e^{-\mu} = \int_0^\mu e^{-t}\,dt .
\]

For \(t > 0\) we have \(e^{-t} < 1\), so the integral is less than \(\mu\). This holds for any positive upper limit, hence \(1 - e^{-t} < t\), or \(e^{-t} > 1 - t\). Putting this lower bound into the integral gives \(P > \mu - \mu^2/2\). Together,

\[
\mu - \frac{\mu^2}{2} < P < \mu .
\]

The shortcut errs on the high side, by less than \(\mu^2/2\). Here \(\mu^2/2 = 0.0002\), or 0.02 percentage points. Relative to \(P\), the excess is 1.0 percent.

The excess comes from devices that are hit more than once. To see this, find the probability \(P_k\) of exactly \(k\) defects. There are \(n(n-1)\cdots(n-k+1)/k!\) ways to choose the \(k\) occupied cells, so

\[
P_k = \lim_{n\to\infty}
\frac{n(n-1)\cdots(n-k+1)}{k!}
\left(\frac{\mu}{n}\right)^k
\left(1-\frac{\mu}{n}\right)^{n-k}
= \frac{\mu^k}{k!}\,e^{-\mu} .
\]

In the limit the \(k\) factors \(n, n-1, \dots\) divided by \(n^k\) tend to one, and the last bracket tends to \(e^{-\mu}\). This is the Poisson distribution. Its mean is

\[
\sum_{k\ge1} k P_k
= \mu e^{-\mu} \sum_{k\ge1} \frac{\mu^{k-1}}{(k-1)!}
= \mu e^{-\mu} e^{\mu} = \mu ,
\]

as it must be. Since \(P = \sum_{k\ge1} P_k\), subtraction gives

\[
\mu - P = \sum_{k\ge2} (k-1) P_k .
\]

Each device contributes its surplus defects, those beyond the first. For our device \(P_1 = 0.02\,e^{-0.02}\), which is 1.960 percent, and the probability of two or more defects is 0.020 percent. About one failed device in a hundred has more than one defect, and this is the source of the one percent excess.

### Part (b)

The module works if all ten devices are free of defects. For independent devices with the same mean density, the probabilities of being free multiply:

\[
P_{\text{module}} = 1 - \left(e^{-\mu}\right)^{10}
= 1 - e^{-10\mu} = 1 - e^{-0.2} = 0.181 .
\]

The module fails with a probability of 18.1 percent, where the shortcut gave 20 percent. The absolute error has grown from 0.02 to almost 2 percentage points. The exponent is the mean number of defects in the whole module, so ten devices behave like one device with ten times the oxide area.

### Part (c)

For \(10\ \text{cm}^2\) the mean number is \(0.1 \times 10 = 1\), and

\[
P = 1 - e^{-1} = 0.632 .
\]

The probability is 63 percent. More than a third of such areas are free of defects, although there is one defect per area on average. For still larger areas \(P\) approaches one but does not reach it.

### Part (d)

Solve \(P = 1 - e^{-DA}\) for the density. From \(e^{-DA} = 1 - P\) it follows that

\[
D = -\frac{\ln(1-P)}{A} .
\]

For \(P = 10^{-4}\) the logarithm is \(-1.0\times10^{-4}\) to the accuracy needed, and

\[
D = \frac{1.0\times10^{-4}}{0.2\ \text{cm}^2} = 5.0\times10^{-4}\ \text{cm}^{-2} .
\]

The density would have to fall by a factor of 200. This applies to devices of the same area, with independent defects as the sole cause of failure.

## What the two percent depends on

The formula is as good as its inputs and assumptions. Each is varied below in turn, with the others held fixed.

### The measured density

A defect density is found by counting. Suppose that it was obtained from \(100\ \text{cm}^2\) of oxide, where the expected number of defects is \(N = 10\). The count follows the Poisson distribution with mean \(N\). To find its spread, calculate

\[
\sum_{k\ge2} k(k-1)\,\frac{N^k e^{-N}}{k!}
= N^2 e^{-N}\sum_{k\ge2}\frac{N^{k-2}}{(k-2)!} = N^2 .
\]

The mean of \(k^2\) is therefore \(N^2 + N\), and the variance is \(N^2 + N - N^2 = N\). The standard deviation relative to the mean is

\[
\frac{\sqrt N}{N} = \frac{1}{\sqrt{10}} = 0.316 .
\]

A density 32 percent lower gives \(P = 1.4\) percent, and one 32 percent higher gives 2.6 percent. This range spans one standard deviation on either side and is not a strict bound. It is far wider than the difference of 0.02 percentage points between \(P\) and \(\mu\). With such data, "about two percent" is all that can be claimed for a single device. For the module, the same range of densities gives \(1 - e^{-0.2\times0.684} = 13\) percent to \(1 - e^{-0.2\times1.316} = 23\) percent, which is also wider than the shortcut's error of almost 2 percentage points. For the large area in (c) the range is about 50 to 73 percent, far from the shortcut's 100 percent, so there the exponential matters even with such data.

### Clustering

Defects may gather on some devices and spare others. One way to describe this is to let the density vary from device to device. Let \(\lambda\) be the mean number of defects for a given device, and let \(\lambda\) follow a gamma distribution with mean \(\mu\) and shape parameter \(a\):

\[
f(\lambda) = \frac{\lambda^{a-1} e^{-\lambda/\theta}}{\Gamma(a)\,\theta^a},
\qquad \theta = \frac{\mu}{a} .
\]

The relative standard deviation of \(\lambda\) is \(1/\sqrt a\), so a small \(a\) means strong clustering. A device with a given \(\lambda\) is free of defects with probability \(e^{-\lambda}\). Averaging over all devices gives

\[
P_0 = \int_0^\infty e^{-\lambda} f(\lambda)\,d\lambda
= \frac{1}{\Gamma(a)\,\theta^a}
\int_0^\infty \lambda^{a-1} e^{-\lambda(1+1/\theta)}\,d\lambda .
\]

The last integral equals \(\Gamma(a)\,(1+1/\theta)^{-a}\). Combining it with \(\theta^{-a}\) gives \(P_0 = (1+\theta)^{-a}\), and therefore

\[
P = 1 - \left(1 + \frac{\mu}{a}\right)^{-a} .
\]

For \(a \to \infty\) the spread disappears and \(1 - e^{-\mu}\) returns. For \(a = 1\) the result is 1.96 percent, and for \(a = 0.5\) it is 1.94 percent. These changes are slight. For \(a = 0.02\), equal to \(\mu\) itself, \(P\) drops to 1.38 percent.

At a fixed mean density, clustering lowers the fraction of failed devices. The function \(e^{-\lambda}\) is convex, so its average is at least as large as its value at the average \(\lambda\), and more devices are free of defects. In plain terms, the defects are spent on devices that have already failed. The effect stays small as long as \(\mu/a\) is small.

### The area that counts

The density and the area must refer to the same surface. If \(0.2\ \text{cm}^2\) were the area of the device, with gate oxide covering half of it, then \(\mu = 0.1 \times 0.1 = 0.01\) and \(P = 0.995\) percent. Using the wrong area would change the answer by a factor of two.

### The size of a defect

A defect with a finite diameter can touch the oxide even if its centre lies outside. Take oxide in long stripes of width \(w = 5\) µm and disc-shaped defects of diameter \(d = 1\) µm, with gaps between the stripes wider than \(d\). A disc touches a stripe if its centre lies on the stripe or within \(d/2\) of either edge. The effective width is \(w + d\), and the mean number of hits grows by the factor

\[
\frac{w+d}{w} = \frac{6}{5} = 1.2 .
\]

Then \(\mu = 0.024\) and \(P = 2.37\) percent. This is an upper estimate for the chosen sizes, since it counts every touching disc as fatal. It also supposes that \(D\) was measured on a large plain area, where edges hardly matter. For finite defects, then, the shape of the oxide does enter.

### Wear-out of good oxide

Oxide without defects also fails in the end. Suppose that its lifetime follows a Weibull law,

\[
F(t) = 1 - \exp\left[-\left(\frac{t}{\tau}\right)^{\beta}\right],
\]

with an assumed characteristic life \(\tau = 200\) years at the working field and temperature, and an assumed shape \(\beta = 5\). After 20 years the exponent is \((0.1)^5 = 10^{-5}\), so \(F = 0.001\) percent. This is negligible beside two percent.

The two causes are equally likely when the exponents agree, \((t/\tau)^\beta = \mu\). Solving for the characteristic life gives

\[
\tau = t\,\mu^{-1/\beta} = 20\ \text{years} \times 0.02^{-1/5} = 44\ \text{years} .
\]

With this shape and service time, defects dominate if \(\tau\) is well above 44 years. A lower \(\tau\), for instance at a higher field or temperature, would make wear-out the main cause.

## The real device

For a silicon carbide power transistor, a silicon dioxide thickness of 50 nm and a gate voltage of 20 V are rough typical values. The oxide field is then \(20\ \text{V}/50\ \text{nm} = 0.4\ \text{V/nm} = 4\ \text{MV/cm}\), well below a breakdown field of roughly 10 MV/cm. If a defect is pictured as a thin spot that carries the full gate voltage, it breaks down at once where its thickness is below \(20\ \text{V}/(1\ \text{V/nm}) = 20\) nm. This threshold rises with the voltage, so the density of fatal defects belongs to a stated gate voltage. An electrical test at that voltage would find the devices with such defects, and they could be removed before a module is built. The probabilities calculated here therefore describe devices before such a test, not the failure rate of tested devices in service. The value of 0.1 per \(\text{cm}^2\) is given by the problem and is not offered as typical; for a real process it has to be measured. Real defects need not be independent or point-like, and their density is known from a finite count. In the cases calculated above for a fully counted oxide area of \(0.2\ \text{cm}^2\), these departures move the answer to values between 1.4 and 2.6 percent. The numerical output below lists the values to more digits than such an estimate deserves.

## Values computed for the example and the checks

```
defect density D: 0.1 per cm^2
oxide area A: 0.2 cm^2
mean defects per device mu: 0.0200
probability of no defect: 98.0199 %
probability of at least one, P: 1.9801 %
probability of exactly one: 1.9604 %
probability of two or more: 0.0197 %
mu - P: 0.0199 percentage points
relative excess of mu over P: 1.00 %
simulated devices per run: 200000, runs: 400
simulated defects per run: 4000
simulated P: 1.9800 %
standard error of simulated P: 0.00016 %
simulated two or more: 0.0198 %
P from 1 cells: 2.00000 %
P from 10 cells: 1.98210 %
P from 100 cells: 1.98033 %
P from 1000 cells: 1.98015 %
10 devices, at least one defect: 18.13 %
same, simulated: 18.12 %
same, shortcut: 20.00 %
area 10 cm^2, P: 63.2 %
same, shortcut: 100.0 %
target failure probability: 100 ppm
density needed for target: 5.000e-04 per cm^2
clustered P, gamma shape 1.00: 1.961 %
clustered P, gamma shape 0.50: 1.942 %
clustered P, gamma shape 0.02: 1.377 %
inspected area: 100 cm^2
mean defects on inspected area: 10
relative s.d. of density: 31.6 %
same, simulated: 31.6 %
P for density one s.d. low: 1.36 %
P for density one s.d. high: 2.60 %
P if oxide covers half the area: 0.995 %
same, simulated: 0.995 %
stripe width: 5 um, defect diameter: 1 um
effective area factor for defect size: 1.20
upper estimate of P with defect size: 2.37 %
service time: 20 years
assumed Weibull life: 200 years, shape: 5
wear-out probability in service: 0.0010 %
Weibull life for wear-out equal to P: 43.7 years
gate voltage: 20 V, oxide: 50 nm
working oxide field: 4.0 MV/cm
rough breakdown field: 10 MV/cm
thin spot fatal at once below: 20 nm
```
